# Tunnelling at the Band Edge Through a Grain-Boundary Double Barrier, part 1

(Sections cited here and not found follow in the second part.)

## First half: the barrier and its WKB exponent

A polycrystalline n-type film consists of grains that meet at thin boundaries. States at a boundary capture electrons from the grains on both sides. The boundary becomes negative, and the donors left behind form a positive layer on each side of it. An electron that crosses from one grain to the next meets a potential barrier with two flanks. A metal contact on the same semiconductor gives a barrier with one flank.

The following model is used throughout unless a part changes it.

- The boundary is the plane $x=0$, and its own thickness is neglected.
- Both grains have the same uniform donor density $N$, permittivity $\varepsilon$ and isotropic effective mass $m$. All donors are ionised.
- No voltage is applied, except for the small one needed to define a conductance.
- Within a distance $w$ of the boundary there are no free electrons; beyond it the grain is neutral. This is the depletion approximation.
- $U(x)$ is the conduction-band edge, measured from its value in the neutral grain. Its maximum $E_b=U(0)$ is the band bending.
- $E$ is the energy of motion normal to the boundary, measured from the same zero. The momentum along the boundary is conserved, so motion along $x$ is a one-dimensional problem. The grain band edge is $E=0$.

The numerical example is an In$_2$O$_3$ film with rough typical parameters: $m=0.2$ electron masses, $\varepsilon=9\varepsilon_0$, $N=10^{18}\ \mathrm{cm^{-3}}$, $E_b=0.2$ eV, a grain size of 60 nm and a temperature of 300 K. Formulas hold in SI units; energies are quoted in eV.

### (a) The shape of the barrier

Find $U(x)$, the width $w$, the number of electrons held per unit area of boundary, and the greatest field. State what must be equal when this barrier is compared with a metal contact of "equal height".

**Solution.** Let $q>0$ be the elementary charge and $\phi$ the electrostatic potential. An electron has potential energy $-q\phi$, so $U''=-q\phi''$. Poisson's equation is $\phi''=-\rho/\varepsilon$, and the depleted layer has charge density $\rho=+qN$. The two minus signs cancel:

$$U''=\frac{q^2N}{\varepsilon},\qquad 0<|x|<w .$$

The neutral grain has no field, and there is no charge sheet at $|x|=w$. Hence $U$ and $U'$ both vanish there. Two integrations inward from $x=w$ give

$$U'(x)=-\frac{q^2N}{\varepsilon}(w-x),\qquad U(x)=\frac{q^2N}{2\varepsilon}(w-x)^2 ,\qquad 0<x<w.$$

The left grain is the mirror image. Setting $U(0)=E_b$ fixes the width:

$$E_b=\frac{q^2Nw^2}{2\varepsilon},\qquad w=\sqrt{\frac{2\varepsilon E_b}{q^2N}},\qquad U(x)=E_b\left(1-\frac{|x|}{w}\right)^2 .$$

The barrier has a sharp top at the charged plane and meets the flat band with zero slope. The foot is therefore wide and low, which matters for electrons near $E=0$.

The donors in the two layers carry charge $2qNw$ per unit area. Neutrality requires the boundary to hold $2Nw$ electrons per unit area. The field has its greatest magnitude next to the boundary:

$$F=\frac{|U'(0)|}{q}=\frac{qNw}{\varepsilon}=\frac{2E_b}{qw}.$$

For the example, $w=14.1$ nm and the whole barrier is 28.2 nm wide. The boundary holds $2(10^{18}\ \mathrm{cm^{-3}})(14.1\times10^{-7}\ \mathrm{cm})=2.8\times10^{12}$ electrons per $\mathrm{cm^2}$. The field is $2(0.2\ \mathrm V)/(14.1\ \mathrm{nm})=0.28$ MV/cm.

A metal contact on the same semiconductor has the flank $x>0$ alone, with the same $w$ if $E_b$ is the same. Its Schottky height is usually counted from the Fermi level, and then equals $E_b$ plus the distance from the Fermi level up to the band edge in the neutral semiconductor. Here "equal height" means equal band bending $E_b$. The metal contact is idealised throughout: the image potential $-q^2/(16\pi\varepsilon x)$ is left out. For the example it would lower the top by about $q\sqrt{qF/4\pi\varepsilon}\approx0.07$ eV, a third of $E_b$, and reduce the band-edge exponent of part (b) by about 2. The numbers given for the metal contact, and the ratio of two between the exponents, refer to the bare parabolic flank.

### (b) The exponential factor at the band edge

Find the WKB factor at $E=0$ for the metal contact and for the grain boundary, and express both through one energy that does not depend on $E_b$. Where does the WKB approximation fail?

**Solution.** In the barrier the wave equation is $\psi''=\kappa^2\psi$, with

$$\kappa(x)=\frac{\sqrt{2m(U(x)-E)}}{\hbar}.$$

Write a decaying solution as $\psi=e^{-\theta}$. Then $\psi''=(\theta'^2-\theta'')\psi$, so $\theta'^2-\theta''=\kappa^2$. If $\kappa$ varies slowly, $\theta''$ is small beside $\theta'^2$ and $\theta'=\kappa$. The amplitude falls by $e^{-\int\kappa\,dx}$ and the probability by

$$e^{-S},\qquad S=2\int\kappa\,dx ,$$

where the integral covers the region with $U>E$. This argument gives the exponential factor. It does not fix the factor in front, which part (f) supplies.

At $E=0$ the square root of the parabola is linear:

$$\kappa(x)=\kappa_0\left(1-\frac{|x|}{w}\right),\qquad \kappa_0=\frac{\sqrt{2mE_b}}{\hbar}.$$

One flank contributes

$$\int_0^w\left(1-\frac xw\right)dx=w-\frac w2=\frac w2 .$$

For the metal contact $S_1=2\kappa_0(w/2)=\kappa_0w$. For the grain boundary there are two such flanks, and $S_2=2\kappa_0w$. Define $\Lambda=\kappa_0w$ and insert $w$:

$$\Lambda=\frac{\sqrt{2mE_b}}{\hbar}\sqrt{\frac{2\varepsilon E_b}{q^2N}}=\frac{2E_b}{q\hbar}\sqrt{\frac{m\varepsilon}{N}}=\frac{E_b}{E_{00}},\qquad E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\varepsilon}} .$$

The two factors are therefore

$$e^{-S_1}=e^{-E_b/E_{00}},\qquad e^{-S_2}=e^{-2E_b/E_{00}} .$$

With $E_b$, $N$, $m$ and $\varepsilon$ held fixed, the second exponent is twice the first, and the second factor is the square of the first. The height enters each exponent linearly because $\kappa_0$ and $w$ both grow as $\sqrt{E_b}$. Heavier doping narrows the barrier and raises $E_{00}$ as $\sqrt N$.

The energy $E_{00}$ has a simple meaning. Each flank is part of a parabola $\tfrac12m\omega^2(w-|x|)^2$ with $m\omega^2=q^2N/\varepsilon$. Hence $\omega=q\sqrt{N/(m\varepsilon)}$ and $E_{00}=\hbar\omega/2$.

The neglected term $\theta''=\kappa'$ must be small beside $\kappa^2$. With $u=1-|x|/w$, $\kappa=\kappa_0u$ and $|\kappa'|=\kappa_0/w$, so

$$\frac{|\kappa'|}{\kappa^2}=\frac{1}{\kappa_0w\,u^2}=\frac1{\Lambda u^2}.$$

The approximation is good over most of the barrier if $\Lambda\gg1$. It fails in the foot, where $u\lesssim\Lambda^{-1/2}$. An electron near $E=0$ enters the barrier through that foot, so the factor in front of the exponential needs a separate treatment.

For the example $E_{00}=0.0138$ eV, and

$$\frac{E_b}{E_{00}}=\frac{0.200}{0.01384}=14.5,\qquad \frac{2E_b}{E_{00}}=28.9 .$$

The factors are $5\times10^{-7}$ for the metal contact and $3\times10^{-13}$ for the grain boundary. The parameters are rough, and so are these factors: a change of one tenth in the larger exponent is 2.9, or a factor of $e^{2.9}\approx18$.

### (c) Electrons above the band edge

Find the exponent for $0<E<E_b$ for one and for two flanks. Find its slope with energy, and its behaviour just below the top.

**Solution.** Let $a=E/E_b$. The turning point is where $U=E$, or $u=\sqrt a$. With $dx=-w\,du$ on the right flank,

$$\int\kappa\,dx=\kappa_0w\int_{\sqrt a}^{1}\sqrt{u^2-a}\,du .$$

An antiderivative is

$$\frac12\left[u\sqrt{u^2-a}-a\ln\left(u+\sqrt{u^2-a}\right)\right].$$

Its derivative is $\frac12\left[\sqrt{u^2-a}+(u^2-a)/\sqrt{u^2-a}\right]=\sqrt{u^2-a}$, as required. At $u=1$ it equals $\frac12[\sqrt{1-a}-a\ln(1+\sqrt{1-a})]$, and at $u=\sqrt a$ it equals $-\frac12a\ln\sqrt a$. The difference is $g(a)/2$, where

$$g(a)=\sqrt{1-a}-a\ln\frac{1+\sqrt{1-a}}{\sqrt a}=\sqrt{1-a}-a\,A,\qquad A=\operatorname{arccosh}\frac1{\sqrt a}.$$

The last form uses $\operatorname{arccosh}y=\ln(y+\sqrt{y^2-1})$ with $y=1/\sqrt a$. If $j=1$ denotes the metal contact and $j=2$ the grain boundary, then

$$S_j(E)=2j\Lambda\frac{g(a)}2=\frac{jE_b}{E_{00}}\,g(a).$$

The ratio of two thus holds at every energy between the band edge and the top, when both barriers are taken at the same $E$. As $a\to0$, $a\ln\sqrt a\to0$ and $g\to1$, which recovers part (b).

For the slope, differentiate $A$ first:

$$\frac{dA}{da}=\frac{-\tfrac12a^{-3/2}}{\sqrt{1/a-1}}=-\frac1{2a\sqrt{1-a}} .$$

Then

$$g'(a)=-\frac1{2\sqrt{1-a}}-A-a\frac{dA}{da}=-A,\qquad \frac{dS_j}{dE}=-\frac{j}{E_{00}}\operatorname{arccosh}\sqrt{\frac{E_b}{E}} .$$

The slope diverges logarithmically at the band edge. A small energy above the edge removes a wide piece of the shallow foot from the forbidden region.

Near the top put $b=\sqrt{1-a}\ll1$. Since $A=\operatorname{artanh}b=b+b^3/3+\dots$,

$$g=b-(1-b^2)\left(b+\frac{b^3}3\right)+\dots=\frac23b^3+\dots$$

The exponent vanishes as $(1-E/E_b)^{3/2}$. This is the law of a triangular barrier, and the sharp top is locally a triangle on each flank.

### (d) Which electrons carry the current?

Derive the small-voltage conductance for a transmission $T(E)$. For a nondegenerate grain at temperature $\mathcal T$, find the normal energy at which the WKB current is greatest. When is it near the band edge?

**Solution.** Let $k_B$ be Boltzmann's constant, $\mu$ the Fermi level measured from the grain band edge, and $f(E)=1/(1+e^{(E-\mu)/k_B\mathcal T})$. Motion along the boundary has $m/(\pi\hbar^2)$ states per area and energy, spin included. Summing the occupation over the parallel energy $\epsilon$ gives

$$F(E,\mu)=\int_0^\infty f(E+\epsilon)\,d\epsilon=k_B\mathcal T\ln\left(1+e^{(\mu-E)/k_B\mathcal T}\right).$$

In one dimension, velocity times density of states for one direction of travel is $1/(2\pi\hbar)$. The current density at a voltage $V$ is the difference between the two directions:

$$J=\frac{qm}{2\pi^2\hbar^3}\int_0^\infty T(E)\left[F(E,\mu)-F(E,\mu-qV)\right]dE .$$

For small $V$ the bracket is $qV\,\partial F/\partial\mu=qVf(E)$. The change of $T$ with $V$ multiplies a bracket already of first order, so it does not enter. Hence

$$\frac JV=\frac{q^2m}{2\pi^2\hbar^3}\int_0^\infty T(E)f(E)\,dE .$$

For $E-\mu\gg k_B\mathcal T$, $f$ is proportional to $e^{-E/k_B\mathcal T}$. The integrand below the top varies as $e^{-S_j-E/k_B\mathcal T}$. Its logarithm is stationary when $-dS_j/dE=1/k_B\mathcal T$, so

$$\operatorname{arccosh}\sqrt{\frac{E_b}{E}}=\frac{E_{00}}{jk_B\mathcal T},\qquad E_m=\frac{E_b}{\cosh^2\left(E_{00}/jk_B\mathcal T\right)} .$$

This is a maximum: the slope of the logarithm is $(j/E_{00})A-1/k_B\mathcal T$, and $A$ falls as $E$ rises. In this formula two flanks act like one flank with $E_{00}$ halved. The maximum approaches the band edge when $k_B\mathcal T\ll E_{00}/j$, provided that the electrons are still nondegenerate.

At 300 K, $k_B\mathcal T=0.02585$ eV. For the grain boundary $E_{00}/2k_B\mathcal T=0.268$ and $E_m=0.186$ eV; for the metal contact $E_m=0.152$ eV. These are WKB values. So near the top the exponent is small and WKB is inaccurate; the transmission of part (e) moves the maximum for the boundary to about 0.177 eV. The current through the example boundary therefore passes close to the top, and its size at 300 K is not set by $e^{-2E_b/E_{00}}$. The temperature $E_{00}/2k_B$ is 80 K. The maximum would near the band edge only well below it, but there the model film, with all donors ionised, is degenerate and the formula for $E_m$ no longer applies; part (i) treats that case and the limits of the assumption.

## Second half: the true transmission and the real film

The barrier is $U=E_b(1-|x|/w)^2$ for $|x|<w$ and zero outside, with $w^2=2\varepsilon E_b/(q^2N)$. Energies $E$ are counted from the grain band edge, and $a=E/E_b$. The strength of the barrier is $\Lambda=\sqrt{2mE_b}\,w/\hbar=E_b/E_{00}$, with $E_{00}=(q\hbar/2)\sqrt{N/(m\varepsilon)}$. The WKB exponent at the edge is $S_1=\Lambda$ for the metal contact and $S_2=2\Lambda$ for the grain boundary. The Fermi level is $\mu$ and the temperature $\mathcal T$. The example has $E_b=0.2$ eV, $E_{00}=0.0138$ eV, $w=14.1$ nm and $2\Lambda=28.9$.

### (e) Transmission from the wave equation

Express the transmission of the symmetric barrier through its even and odd solutions, without the WKB approximation.

This part has found the shape of the barrier, its WKB exponents for one and two flanks, and the energies that carry the current in the nondegenerate case. The transmission asked for in part (e) remains to be derived, followed by the factor in front of the exponential, the effect of electrons in the depletion layer and the limits of the model for a real film.

Numerical values quoted here were computed with a short program.
